# External Quantum Efficiency Needed for Laser Cooling of a Semiconductor: test program

```python
# Break-even external quantum efficiency for anti-Stokes cooling.
# Result under test: cooling requires eta_ext > (E_p/E_f)*(1+r), and for
# E_p = E_g, E_f = E_g + kT, r = 0 this is 1/(1+kT/E_g), about 1 - kT/E_g.
# E_p: pump photon energy; E_f: mean energy of escaping luminescence photons;
# E_g: gap; r: parasitic / band-to-band absorption of the pump;
# eta_ext: escaped photons per pair created by the pump;
# eta_int: radiative fraction of recombination events;
# eta_e: escape probability per emitted photon;
# A, B, C: nonradiative, radiative and Auger coefficients; N: pair density.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq

k_eV = constants.k / constants.e
gap = 1.4
T_room = 300.0
kT = k_eV * T_room
u = kT / gap


def lattice_heat(created, lost, pump, lum, r=0.0):
    """Net heat given to the lattice, added up channel by channel;
    each pair is booked at energy lum, a choice that cancels from the sum."""
    taken_by_thermalization = created * (lum - pump)
    nonradiative_heat = lost * lum
    parasitic_heat = r * created * pump
    return nonradiative_heat + parasitic_heat - taken_by_thermalization


def threshold_from_balance(pump, lum, r=0.0):
    """Efficiency at which the channel-by-channel heat vanishes."""
    return brentq(lambda eta: lattice_heat(1.0, 1.0 - eta, pump, lum, r),
                  0.5, 1.5, xtol=1e-14)


def mean_excess_in_kT(p, ratio, depth=6.0):
    """Mean of (E-E_g)/kT for absorption (E-E_g)^p, with the Bose factor;
    the quasi-Fermi splitting lies depth*kT below the gap."""
    def spectrum(x):
        return (1 + ratio * x)**2 * x**p / np.expm1(x + depth)
    norm = quad(spectrum, 0, 60, limit=200)[0]
    first = quad(lambda x: x * spectrum(x), 0, 60, limit=200)[0]
    return first / norm


# Mean luminescence energy: quadrature against the first-order formula
excess_step = mean_excess_in_kT(0.0, u)
excess_root = mean_excess_in_kT(0.5, u)
for p, value in ((0.0, excess_step), (0.5, excess_root)):
    assert abs(value - (p + 1) * (1 + 2 * u)) < 3e-3

# Threshold: root of the heat balance against the formulas
lum = gap + kT
eta_min = threshold_from_balance(gap, lum)
assert abs(eta_min - 1 / (1 + u)) < 1e-10
assert abs(eta_min - (1 - u)) < u**2
r_example = 0.005
eta_min_parasitic = threshold_from_balance(gap, lum, r_example)
assert abs(eta_min_parasitic - gap / lum * (1 + r_example)) < 1e-10
r_limit = brentq(lambda r: lattice_heat(1.0, 0.0, gap, lum, r), 0, 1)
assert abs(r_limit - u) < 1e-9
eta_min_spectrum = threshold_from_balance(gap, gap + excess_step * kT)
assert abs(eta_min_spectrum - eta_min) < 1e-3

# One lost pair against many successful cycles
cycles = lattice_heat(1, 1, gap, lum) / -lattice_heat(1, 0, gap, lum)
assert abs(cycles - gap / kT) < 1e-8

# Temperatures that belong to 98 and 99 percent
T_for = {}
for eta in (0.98, 0.99):
    T_for[eta] = brentq(
        lambda T: lattice_heat(1.0, 1 - eta, gap, gap + k_eV * T), 1, 1000)
    assert abs(T_for[eta] - gap * (1 / eta - 1) / k_eV) < 1e-6

# Photon recycling, if every trapped photon recreates a pair:
# explicit sum over generations against the closed form
eta_e = 0.1
eta_int = 1 / (1 + eta_e * (1 / eta_min - 1))
pairs, escaped, emissions = 1.0, 0.0, 0.0
for generation in range(2000):
    emitted = pairs * eta_int
    emissions += emitted
    escaped += emitted * eta_e
    pairs = emitted * (1 - eta_e)
closed_form = eta_e * eta_int / (1 - (1 - eta_e) * eta_int)
assert abs(escaped - closed_form) < 1e-10
assert abs(escaped - eta_min) < 1e-10

# Rate model with round parameters, lengths in cm
A, B, C = 2e4, 5e-10, 5e-30
density = np.logspace(14, 20, 60001)


def cooling_fraction(A_value, N):
    lost = A_value * N + C * N**3
    created = lost + eta_e * B * N**2
    return -lattice_heat(created, lost, gap, lum) / (created * gap)


def efficiency(N):
    return eta_e * B * N**2 / (A * N + eta_e * B * N**2 + C * N**3)


scan = efficiency(density)
N_best = density[np.argmax(scan)]
eta_best = scan.max()
assert abs(N_best / np.sqrt(A / C) - 1) < 1e-3
assert abs(eta_best - eta_e * B / (eta_e * B + 2 * np.sqrt(A * C))) < 1e-8
A_max = (eta_e * B)**2 * (lum / gap - 1)**2 / (4 * C)
assert cooling_fraction(0.98 * A_max, density).max() > 0
assert cooling_fraction(1.02 * A_max, density).max() < 0

# Steady state for a given pump rate, then heat against the cooling formula
pump_rate = 2e23
N_steady = brentq(lambda N: A * N + eta_e * B * N**2 + C * N**3 - pump_rate,
                  1e10, 1e20, rtol=1e-13)
lost = A * N_steady + C * N_steady**3
direct = -lattice_heat(pump_rate, lost, gap, lum, r_example)
direct /= pump_rate * gap
formula = efficiency(N_steady) * lum / gap - 1 - r_example
assert abs(direct - formula) < 1e-9
cool_best = cooling_fraction(A, N_best)
assert cool_best > 0

print(f"Gap used (rough GaAs value): {gap:.1f} eV")
print(f"Thermal energy kT at {T_room:.0f} K: {1000*kT:.2f} meV")
print(f"kT/E_g at {T_room:.0f} K: {100*u:.3f} percent")
print(f"Mean emission excess, step edge: {excess_step:.3f} kT")
print(f"Mean emission excess, square-root edge: {excess_root:.3f} kT")
print(f"Break-even eta_ext at 300 K: {100*eta_min:.2f} percent")
print(f"Linear estimate 1-kT/E_g: {100*(1-u):.2f} percent")
print(f"Break-even eta_ext with step-edge spectrum: {100*eta_min_spectrum:.2f} percent")
print(f"Cooling cycles undone by one lost pair: {cycles:.1f}")
for T in (200.0, 100.0, 77.0):
    value = threshold_from_balance(gap, gap + k_eV * T)
    print(f"Break-even eta_ext at {T:.0f} K: {100*value:.2f} percent")
wide = threshold_from_balance(1.5, 1.5 + k_eV * 100.0)
print(f"Break-even at 100 K with gap 1.5 eV: {100*wide:.2f} percent")
for eta, T in T_for.items():
    print(f"Temperature where break-even is {100*eta:.0f} percent: {T:.0f} K")
for eta in (0.97, 0.98, 0.99, 1.0):
    value = -lattice_heat(1.0, 1 - eta, gap, lum) / gap
    print(f"Cooling/absorbed power at 300 K, eta_ext={eta:.2f}: "
          f"{100*value:+.2f} percent")
print(f"Parasitic ratio r in example: {r_example:.3f}")
print(f"Break-even eta_ext with this r: {100*eta_min_parasitic:.2f} percent")
print(f"Largest r allowed at eta_ext=1: {r_limit:.4f}")
print(f"Escape probability eta_e: {eta_e:.2f}")
print(f"eta_int needed at break-even: {100*eta_int:.2f} percent")
print(f"Emissions per pump-created pair there: {emissions:.2f}")
print(f"Model A: {A:.1e} 1/s")
print(f"Model B: {B:.1e} cm^3/s")
print(f"Model C: {C:.1e} cm^6/s")
print(f"Best density: {N_best:.2e} cm^-3")
print(f"eta_ext at best density: {100*eta_best:.2f} percent")
print(f"Cooling/absorbed power there: {100*cool_best:+.2f} percent")
print(f"Largest A that permits cooling: {A_max:.2e} 1/s")
print(f"Shortest nonradiative lifetime 1/A: {1e6/A_max:.1f} microseconds")
print("all good")
```

Printed output:

```
Gap used (rough GaAs value): 1.4 eV
Thermal energy kT at 300 K: 25.85 meV
kT/E_g at 300 K: 1.847 percent
Mean emission excess, step edge: 1.036 kT
Mean emission excess, square-root edge: 1.554 kT
Break-even eta_ext at 300 K: 98.19 percent
Linear estimate 1-kT/E_g: 98.15 percent
Break-even eta_ext with step-edge spectrum: 98.12 percent
Cooling cycles undone by one lost pair: 54.2
Break-even eta_ext at 200 K: 98.78 percent
Break-even eta_ext at 100 K: 99.39 percent
Break-even eta_ext at 77 K: 99.53 percent
Break-even at 100 K with gap 1.5 eV: 99.43 percent
Temperature where break-even is 98 percent: 332 K
Temperature where break-even is 99 percent: 164 K
Cooling/absorbed power at 300 K, eta_ext=0.97: -1.21 percent
Cooling/absorbed power at 300 K, eta_ext=0.98: -0.19 percent
Cooling/absorbed power at 300 K, eta_ext=0.99: +0.83 percent
Cooling/absorbed power at 300 K, eta_ext=1.00: +1.85 percent
Parasitic ratio r in example: 0.005
Break-even eta_ext with this r: 98.68 percent
Largest r allowed at eta_ext=1: 0.0185
Escape probability eta_e: 0.10
eta_int needed at break-even: 99.82 percent
Emissions per pump-created pair there: 9.82
Model A: 2.0e+04 1/s
Model B: 5.0e-10 cm^3/s
Model C: 5.0e-30 cm^6/s
Best density: 6.32e+16 cm^-3
eta_ext at best density: 98.75 percent
Cooling/absorbed power there: +0.57 percent
Largest A that permits cooling: 4.26e+04 1/s
Shortest nonradiative lifetime 1/A: 23.5 microseconds
all good
```
